# The 3A2 ground triplet of the axial neutral divacancy in SiC

## A spacing that asks for a reason

Take three carbon dangling bonds facing a missing silicon atom, form from them the two degenerate $e$ orbitals, and place two electrons there. With minimal-basis carbon orbitals and the bare Coulomb repulsion, the repulsion energies are

$$0.2127,\qquad 0.3978\ \text{(twice)},\qquad 0.5829\ \text{hartree}.$$

The two gaps are both 0.1851 hartree, and the lowest level is the spin triplet. I want to know why the gaps are equal, why the triplet is lowest, what its orbital symmetry is, and which level order puts two electrons in these orbitals in the neutral defect.

The defect is the neutral divacancy: a missing Si atom next to a missing C atom, with the line joining them along the crystal $c$ axis, called $z$. Its point group is $C_{3v}$: a threefold axis and three mirror planes containing it. The nuclei are held in this symmetry, orbitals are real, and spin-orbit coupling is left out. Hartree atomic units are used, except for the spin splitting at the end.

## Simple case: two electrons on three carbons

**Orbitals.** Let $a,b,c$ be the normalized hybrids on the three carbons, with mutual overlap $S$. The mirror through $a$ exchanges $b$ and $c$. The symmetry-adapted combinations are

$$a_1=\frac{a+b+c}{\sqrt{3(1+2S)}},\quad e_x=\frac{2a-b-c}{\sqrt{6(1-S)}},\quad e_y=\frac{b-c}{\sqrt{2(1-S)}} .$$

The norms follow by expanding the squares. For $e_x$, the squared coefficients give $4+1+1=6$ and the cross terms give $2S(-2-2+1)=-6S$. For $e_y$ the result is $2-2S$, and for $a_1$ it is $3+6S$.

With site energy $\alpha$ and coupling $\beta$, the same expansion of the one-electron energy gives

$$\varepsilon_{a_1}=\frac{\alpha+2\beta}{1+2S},\qquad \varepsilon_e=\frac{\alpha-\beta}{1-S}.$$

Over a common denominator, the numerator of $\varepsilon_{a_1}-\varepsilon_e$ is

$$(\alpha+2\beta)(1-S)-(\alpha-\beta)(1+2S)=3(\beta-\alpha S).$$

So $a_1$ lies below $e$ when $\beta-\alpha S<0$, which I assume for the carbon orbitals.

**Integrals.** In charge-density notation,

$$(pq|rs)=\iint\frac{p(\mathbf r)q(\mathbf r)\,r(\mathbf r')s(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' .$$

Write $x,y$ for $e_x,e_y$, and set $J=(xx|xx)$, $K=(xy|xy)$. Symmetry relates the remaining integral $(xx|yy)$ to these two. Consider the densities

$$\rho_0=\tfrac12(x^2+y^2),\quad \rho_1=\tfrac12(x^2-y^2),\quad \rho_2=xy .$$

Rotating the orbital pair by $\theta=120^\circ$, $x'=x\cos\theta+y\sin\theta$ and $y'=-x\sin\theta+y\cos\theta$, leaves $\rho_0$ unchanged and gives

$$\rho_1'=\rho_1\cos2\theta+\rho_2\sin2\theta .$$

The mirror $y\to-y$ changes the sign of $\rho_2$ alone, so $(\rho_0|\rho_2)=(\rho_1|\rho_2)=0$. Rotational invariance then has two consequences:

- $(\rho_0|\rho_1)=\cos2\theta\,(\rho_0|\rho_1)$. Since $\cos2\theta=-\tfrac12$, this integral vanishes. It equals $\tfrac14[(xx|xx)-(yy|yy)]$, so $(yy|yy)=J$.
- $(\rho_1|\rho_1)=\cos^22\theta\,(\rho_1|\rho_1)+\sin^22\theta\,K$. Since $\sin^22\theta=\tfrac34$, we get $(\rho_1|\rho_1)=K$.

The left side of the last equality is $\tfrac14[2J-2(xx|yy)]$. Hence

$$(xx|yy)=J-2K .$$

**Terms.** Two electrons with parallel spins have a symmetric spin function and need an antisymmetric spatial function. Two orbitals allow one such function, $\Psi_T=(xy-yx)/\sqrt2$, where the first letter refers to electron 1. Its repulsion is the direct integral minus the exchange integral:

$$E_T=(xx|yy)-K=J-3K .$$

The three symmetric functions belong to singlets:

- $(xy+yx)/\sqrt2$ has energy $(xx|yy)+K=J-K$.
- $(xx-yy)/\sqrt2$ has energy $\tfrac12(J+J-2K)=J-K$, because the element between $xx$ and $yy$ is $(xy|xy)=K$.
- $(xx+yy)/\sqrt2$ has energy $J+K$.

Elements such as $(xx|xy)$ vanish by the mirror, and the element between the last two functions is $\tfrac12[(xx|xx)-(yy|yy)]=0$. The list is therefore already diagonal. Both gaps are $2K$, which explains the equal spacing.

**Why the triplet is lowest.** $K$ is the Coulomb energy of the density $\rho_2$ with itself. With its Fourier transform $\tilde\rho_2$,

$$K=\int\frac{d^3k}{(2\pi)^3}\,\frac{4\pi}{k^2}\,|\tilde\rho_2(\mathbf k)|^2>0 ,$$

since $\rho_2$ is not zero everywhere. To first order in the repulsion, the triplet is therefore the lowest term of $e^2$. The argument also holds for a static screened interaction that has the symmetry of the defect and is positive in the same sense. Screening changes the size of $K$, not the order of the terms.

**Why it is $A_2$.** A symmetry operation $g$ acts on $(x,y)$ through a $2\times2$ matrix $D(g)$. An antisymmetric product of two functions is multiplied by the determinant:

$$g\,\Psi_T=\det D(g)\,\Psi_T .$$

The determinant is $+1$ for rotations and $-1$ for mirrors. These are the characters of $A_2$, so the term is ${}^3A_2$. This label follows from symmetry alone, whereas its low energy needed $K>0$.

For the symmetric products the character is $\tfrac12[\chi(g)^2+\chi(g^2)]$, where $\chi$ is the trace of $D$: 2 for the identity, $-1$ for rotations, 0 for mirrors. This gives 3, 0 and 1, which is the sum of the characters of $A_1$ and $E$. The singlets are thus ${}^1E$ at $J-K$ and ${}^1A_1$ at $J+K$.

**Numbers.** The carbons lie on an ideal, unrelaxed tetrahedron at the round distance $d=3.60$ bohr from the missing Si atom. Their separation is $R=d\sqrt{8/3}=5.879$ bohr. Each hybrid is an STO-3G $sp^3$ combination pointing at the vacancy, and $S=0.0349$. The integrals are $J=0.4903$ and $K=0.0926$ hartree, so

$$J-3K\approx0.213,\quad J-K\approx0.398,\quad J+K\approx0.583\ \text{hartree}.$$

Diagonalizing the repulsion directly in the four product functions gives the same energies, and the lowest vector has character $+1$ under rotation and $-1$ under each mirror. The gap $2K=0.185$ hartree, or 5.04 eV, is for bare repulsion in a minimal basis. It leaves out crystal screening, relaxation and the other electrons, and is not a prediction for SiC. The values also depend on the basis: a more diffuse minimal basis built from the cc-pVTZ atomic contractions gives $S=0.119$, $J=0.450$ and $K=0.079$ hartree, so $K$ drops by about 15%. The equal spacing does not depend on the basis.

## Limit of localized sites

The small overlap suggests a site picture. Replace the hybrids by orthonormal site orbitals, again called $a,b,c$, and neglect products of orbitals on different sites. Let $U$ be the repulsion of two electrons on one carbon and $V$ that on two different carbons. The product $e_xe_y$ then has site weights

$$\left(0,\,-\tfrac1{\sqrt{12}},\,+\tfrac1{\sqrt{12}}\right),$$

so that

$$K=\frac{U}{12}+\frac{U}{12}-\frac{2V}{12}=\frac{U-V}{6}.$$

The density $e_x^2$ has weights $(\tfrac23,\tfrac16,\tfrac16)$. Their squares sum to $\tfrac12$, and the products between different sites also sum to $\tfrac12$, so $J=(U+V)/2$. The triplet energy becomes

$$J-3K=\frac{U+V}{2}-\frac{U-V}{2}=V .$$

$U$ has dropped out. Expanding the triplet in site pairs shows why:

$$\Psi_T=\frac{1}{\sqrt3}\big([ab]+[bc]+[ca]\big),\qquad [ij]=\frac{ij-ji}{\sqrt2}.$$

For instance, the coefficient of $[ab]$ is $\frac{2}{\sqrt6}\cdot\frac1{\sqrt2}=\frac1{\sqrt3}$. The two electrons never share a carbon, and each pair of carbons has weight $\tfrac13$. Exchanging $b$ and $c$ turns $[bc]$ into $-[bc]$ and $[ab]$ into $-[ca]$, so the mirror sign is visible directly.

The computed values are $U=0.7562$ and $V=0.2145$ hartree. Then $(U-V)/6=0.0903$ hartree, 2.5% below the full $K$, and $V$ is 0.9% above the full triplet energy. The differences measure the neglected differential overlap; with the more diffuse basis mentioned above they grow to 6.5% and 2.8%.

## Where the two electrons come from

Removing one Si and one C atom breaks three bonds on the carbon side and three on the silicon side. Each of the six dangling bonds brings one electron in the neutral defect. The three carbon orbitals alone would bring three electrons: two in $a_1$ and one in $e$. The second $e$ electron has to come from silicon.

The silicon orbitals also form an $a_1$ level and an $e$ pair. Suppose both $a_1$ levels lie below the carbon-like $e$ level, and this lies below the silicon-like $e$ level. If the repulsion is weak enough that the levels are filled from the bottom, six electrons then give

$$a_1^2\,a_1^2\,e^2 .$$

If the $a_1$ levels were purely C and purely Si, carbon would hold four electrons and silicon two, so one electron has moved from Si to C. Mixing of the two $a_1$ orbitals changes neither the filling nor the symmetry, because both are full.

The filled shells do not disturb the term order at first order. They add to the $e$ electrons a mean-field operator, direct minus exchange, that is invariant under $C_{3v}$. Within an irreducible pair such an operator is a multiple of the identity, so it shifts all terms of $e^2$ equally. The determinant argument is also unchanged, since each filled $a_1$ shell contributes a factor $+1$. In the six-orbital model below, at very weak repulsion, the tested splittings are $0,2K,2K,4K$, with $K$ evaluated for the mixed orbitals.

## Beyond first order: four electrons on the carbon triangle

First order is safe when the repulsion is small compared with the level spacings. To see what happens otherwise, take the carbon triangle with orthonormal sites of zero energy, hopping element $-t$ with $t>0$, on-site repulsion $U$, and $V=0$. The levels are $-2t$ and $t,t$. Four electrons give $a_1^2e^2$.

**Triplet.** Choose three spin-up electrons and one spin-down. The up electrons fill all sites and have total hopping energy $-2t+t+t=0$. The down electron always meets one up electron, which costs $U$, and its lowest hopping energy is $-2t$. Thus, for any $U$ in this model,

$$E_T=U-2t .$$

**Singlets.** Describe the state by its two holes. Reordering the operators reverses the hopping sign, so holes hop with $+t$. The number of doubly occupied sites is one plus the number of sites holding both holes. Apart from the constant $U$, a singlet with both holes on one site has energy $U$. It couples by $\sqrt2\,t$ to each of the two separated pairs that contain this site, and separated pairs couple to one another by $t$.

Label each separated pair by the site it leaves out. For $E$ symmetry the three coefficients sum to zero, so a sum over the other two sites gives minus the coefficient itself. The block is

$$\begin{pmatrix}U&-\sqrt2\,t\\-\sqrt2\,t&-t\end{pmatrix}.$$

Its lower eigenvalue is

$$\lambda=\frac{U-t}{2}-\frac12\sqrt{(U+t)^2+8t^2}.$$

The triplet lies at $-2t$ on this scale, so the gap is

$$\Delta_{ST}=\frac{U+3t-\sqrt{(U+t)^2+8t^2}}{2}.$$

It is positive because $(U+3t)^2-(U+t)^2-8t^2=4Ut>0$.

The $A_1$ singlets lie higher. Their block has diagonal $U,2t$ and coupling $2\sqrt2\,t$. Its determinant after subtracting $\lambda$ is $(U-\lambda)(2t-\lambda)-8t^2$. The $E$ equation reads $(U-\lambda)(-t-\lambda)=2t^2$, which turns this into $3t(U-\lambda-2t)$. For $U>0$,

$$U-\lambda=\frac{U+t}{2}+\frac12\sqrt{(U+t)^2+8t^2}>\frac t2+\frac{3t}{2}=2t .$$

Both the determinant and $U-\lambda$ are positive, so both $A_1$ eigenvalues exceed $\lambda$.

**Two limits.** For $U\ll t$ the root is $3t+U/3$ to first order, and $\Delta_{ST}\to U/3$. This is $2K$ with $K=U/6$, as required. For $U\gg t$ the gap tends to $t$: avoiding double occupation no longer distinguishes triplet from singlet, and the gap is set by hopping. At $U=t$ the formula gives $(2-\sqrt3)t=0.268\,t$, and at $U=5t$ it gives $0.683\,t$; diagonalization gives the same values. At $U=5t$ the first-order value would be $1.67\,t$, which is 2.4 times too large. The order of the terms survives strong repulsion here, but the first-order gap does not.

## All six orbitals

Now add silicon sites with energy 55, hopping strength 35 and the same $U=75$, with carbon hopping strength $t_C=15$, all in mhartree. These are round model parameters, not values fitted to SiC. In the staggered arrangement a silicon site couples with strength 2 to the carbon in its own mirror plane and 4 to the other two. The eclipsed arrangement is represented by 4 and 2.

**Levels.** In the staggered case the $a_1$ energies before coupling are $-30$ and $55-70=-15$, and their coupling has size $2+2\cdot4=10$. This gives

$$-22.5\pm\sqrt{7.5^2+10^2}=-35,\,-10\ \text{mhartree}.$$

The $e$ energies 15 and 90 are coupled by only $|2-4|=2$ and move to 14.95 and 90.05. The assumed level order holds.

**Ground state.** Diagonalizing the full six-electron problem gives a spin triplet with characters $+1$ and $-1$ under rotation and mirrors, hence ${}^3A_2$, in both arrangements. The staggered occupations are

- carbon: $a_1$ 2.000, $e$ 1.998;
- silicon: $a_1$ 1.957, $e$ 0.045.

The two unpaired electrons are carbon-like in this model. The silicon $e$ occupation is mostly pair correlation on silicon. For an isolated silicon triangle with two electrons, $a_1^2$ at $-140+25=-115$ couples to the $A_1$ combination of $e^2$ at $70+50=120$ by $\sqrt2\,U/3=35.4$ (site energy omitted). Diagonalizing this pair puts 0.042 electrons in $e$.

The gap to the lowest singlet is 10.0 mhartree staggered and 10.1 eclipsed. The isolated carbon triangle gives $0.6834\times15=10.25$, so the silicon side changes it little.

**Failure for high silicon levels.** Raise the silicon site energy to 250 mhartree. Its $a_1$ level, $250-70=180$, now lies far above the carbon $e$ level, and the ground state is a singlet, with the lowest triplet 90.9 mhartree higher. Without C-Si coupling this can be followed by hand. Six electrons on carbon cost $3U=225$ and form a closed shell. Five on carbon and one on silicon cost $(2U-t_C)+180=135+180=315$. The difference, 90, is close to the computed value.

A crossing of the one-electron levels is not enough by itself, because moving electrons to carbon costs repulsion. At a silicon site energy of 100 mhartree the silicon $a_1$ level, 30, is already above the carbon $e$ level, 15. Yet four electrons on carbon and two on silicon cost about $(U-2t_C)+(2\cdot30+U/3)=45+85=130$, against $135+30=165$ for five and one, and 225 for six on carbon. The triplet is still lowest there. Between these two cases the ${}^3A_2$ state is lost before the closed shell is reached. At 150 mhartree five and one cost $135+80=215$, against 225 for six on carbon and about $45+185=230$ for four and two, and the ground state is an orbitally degenerate triplet with about five electrons on carbon.

**Failure for strong repulsion.** The level order alone does not secure the filling either, because moving an electron from Si to C costs repulsion. Keep the silicon site energy at 55 and drop the C-Si coupling. Four electrons on carbon and two on silicon cost at least $(U-30)+(110-140)=U-60$, while one electron on every site costs at most $3\cdot55=165$, so three and three certainly win for $U>225$ mhartree. In the coupled staggered model carbon holds four electrons at $U=120$ but only about three at $U=150$. The bare values $U=756$ and $U-V\approx542$ mhartree found above lie far beyond this. The $a_1^2a_1^2e^2$ result therefore rests on a strongly screened effective $U$, which this model assumes and does not derive; it also omits the C-Si intersite repulsion.

**Failure for lower symmetry.** If strain, or a divacancy axis away from $c$, splits $e$ by $\delta$, the one-electron energies are $\mp\delta/2$. With the integrals held fixed, the functions $xx$ and $yy$ have energies $J\mp\delta$ and coupling $K$, so the lower singlet is at $J-\sqrt{\delta^2+K^2}$. The triplet at $J-3K$ stays below it when $\sqrt{\delta^2+K^2}<3K$, that is, for $\delta<2\sqrt2\,K$. This is a first-order criterion within $e^2$.

## The axial spin splitting

The pair expansion also gives an estimate of the magnetic splitting. Treat the unpaired spins as point dipoles on two carbons. With $C=\mu_0g^2\mu_B^2/(4\pi h)$ and $\mathbf n$ the unit vector along the pair,

$$H=\frac{C}{R^3}\left[\mathbf s_1\cdot\mathbf s_2-3(\mathbf s_1\cdot\mathbf n)(\mathbf s_2\cdot\mathbf n)\right].$$

For point spins this operator is diagonal in the positions, so different site pairs do not interfere. The three pairs have equal weight and lie in the plane normal to $z$ at $120^\circ$ to each other. Averaging gives $\overline{n_x^2}=\overline{n_y^2}=\tfrac12$ and $\overline{n_xn_y}=0$, hence

$$\overline H=\frac{C}{R^3}\left[s_{1z}s_{2z}-\tfrac12(s_{1x}s_{2x}+s_{1y}s_{2y})\right].$$

The states $m_s=\pm1$ have energy $\tfrac14C/R^3$. In $m_s=0$ the $z$ product is $-\tfrac14$ and the transverse sum is $+\tfrac12$, so the energy is $-\tfrac12C/R^3$. The axial splitting is the difference,

$$D=\frac{3C}{4R^3},$$

and the transverse parameter $E$ vanishes, because nothing couples $m_s=+1$ to $m_s=-1$. A single carbon pair would give a splitting that is axial about its own line, not about $z$; the equal weights of the three pairs make $z$ the axis.

With $C=52.04$ MHz nm³ and $R=0.3111$ nm,

$$D=\frac{0.75\times52.04}{0.3111^3}\approx1.30\times10^3\ \text{MHz}=1.30\ \text{GHz}.$$

The positive sign places $m_s=0$ lowest. The magnitude is only an order-of-magnitude estimate. It places the spins at the unrelaxed carbon nuclei, whereas the hybrids lean toward the vacancy and bring the spin densities closer together. Since the coupling varies as $R^{-3}$, this can change $D$ by a factor of about two, so close agreement with a measured value would not confirm the point-spin picture. The vanishing of $E$ rests on the threefold symmetry. The numerical output lists the values used here.

## Computed results

```
CARBON HYBRIDS, STO-3G, BARE COULOMB INTEGRALS
vacancy-carbon distance          3.60 bohr
carbon-carbon distance R         5.8788 bohr
hybrid overlap S                 0.03488
J = (xx|xx)                      0.49031 hartree
(xx|yy)                          0.30522 hartree
K = (xy|xy)                      0.09255 hartree
repulsion energy 3A2             0.21267 hartree
repulsion energy 1E              0.39777 hartree
repulsion energy 1A1             0.58286 hartree
splitting 1E - 3A2               0.18510 hartree
the same splitting               5.037 eV
triplet character, rotation      +1.000
triplet character, mirror        -1.000
site repulsion U                 0.75620 hartree
intersite repulsion V            0.21449 hartree
(U-V)/6                          0.09028 hartree
weight of each carbon pair       0.33333
CARBON TRIANGLE, FOUR ELECTRONS
U/t = 0.001    singlet gap / t   0.000333
U/t = 0.1      singlet gap / t   0.032601
U/t = 1        singlet gap / t   0.267949
U/t = 5        singlet gap / t   0.683375
U/t = 20       singlet gap / t   0.905190
U/t = 10000    singlet gap / t   0.999800
SIX-ORBITAL MODEL
carbon hopping t_C               15.0 mhartree
silicon hopping t_Si             35.0 mhartree
silicon site energy              55.0 mhartree
on-site repulsion                75.0 mhartree
staggered: C-Si hopping same/other plane 2 and 4 mhartree
 levels (mhartree) -35.00 -10.00 14.95 14.95 90.05 90.05
 occupations a1(C)=2.000 e(C)=1.998 a1(Si)=1.957 e(Si)=0.045
 characters: rotation +1.000, mirror -1.000
 gap from 3A2 to lowest singlet  10.012 mhartree
eclipsed: C-Si hopping same/other plane 4 and 2 mhartree
 levels (mhartree) -33.47 -11.53 14.95 14.95 90.05 90.05
 occupations a1(C)=2.000 e(C)=1.998 a1(Si)=1.957 e(Si)=0.045
 characters: rotation +1.000, mirror -1.000
 gap from 3A2 to lowest singlet  10.082 mhartree
high silicon site energy         250.0 mhartree
triplet above singlet there      90.864 mhartree
POINT-DIPOLE ZERO-FIELD SPLITTING
R                                0.31109 nm
dipolar constant                 52.0410 MHz nm^3
D                                1296.4 MHz
|E|/D below 1e-5                 True
```
